Thermally assisted tunnelling from a neutral-core trap in a triangular barrier

**1. Scaling fixes the form**

A trapped electron can absorb part of its binding energy from the lattice and tunnel through the rest of the barrier. Let q > 0 be the elementary charge, F the magnitude of the field, m the effective mass along it, and T the temperature. If the trap depth does not limit the process, the field enhancement can depend only on qF, ħ, m and kT. These form one independent dimensionless number:

G = (qħF)²/[m(kT)³].

Dimensions alone allow any function of G. Tunnelling adds the missing information. An electron at energy ε below the band edge gains a thermal factor exp(ε/kT) over one that is lifted to the edge, and pays a tunnelling exponent proportional to √m ε^(3/2)/(ħqF). With a a pure number, the net exponent is

Φ = ε/kT − a √m ε^(3/2)/(ħqF).

Put ε = kT G y. The first term becomes Gy. The second becomes

a √m (kT)^(3/2) G^(3/2) y^(3/2)/(ħqF) = a G y^(3/2),

because √m (kT)^(3/2)/(ħqF) = G^(−1/2). Hence Φ = G(y − a y^(3/2)), and its maximum over y is a number times G. The leading logarithm of the enhancement therefore scales as F²/T³. What remains is the number, the range of validity and the prefactor.

**2. Model and conventions**

The trap lies at x = 0, at depth E_t below the local band edge, which is the zero of energy. The force on the electron points along +x, so the band edge is V(x) = −qFx. The core is neutral once the electron has left and adds no Coulomb tail; the barrier is triangular. The field is uniform over the tunnel path and lies along a principal axis of a parabolic band. Final states are empty and undistorted by the core.

The electron is thermally promoted by E_t − ε and tunnels at total energy E = −ε. Zero-field emission needs the full promotion E_t. The ratio of the two Boltzmann factors is

exp[−(E_t − ε)/kT]/exp(−E_t/kT) = exp(ε/kT).

This weighting assumes that the capture coefficient c, which measures the coupling between trap and band states, does not depend on energy. Section 8 tests how much that matters.

**3. The optimum**

Under the barrier V − E = ε − qFx, so the decay constant is κ = √[2m(ε − qFx)]/ħ, up to the turning point x_t = ε/(qF). The tunnelling probability has the leading form P = exp(−2∫κdx). With w = ε − qFx and dx = −dw/(qF),

2∫₀^(x_t) κ dx = [2√(2m)/(ħqF)] ∫₀^ε √w dw = (4/3)√(2m) ε^(3/2)/(ħqF).

The function to be maximized is therefore

Φ(ε) = ε/kT − (4/3)√(2m) ε^(3/2)/(ħqF).

Its derivative vanishes when

1/kT = 2√(2m) √ε/(ħqF).

Squaring and solving gives

ε* = (qħF)²/[8m(kT)²].

The second derivative is −√(2m/ε)/(ħqF), which is negative, so this is a maximum. The stationary condition also says that (4/3)√(2m) ε*^(3/2)/(ħqF) = (2/3)ε*/kT. Two thirds of the thermal gain is spent on tunnelling, and one third remains:

Φ(ε*) = ε*/(3kT) = (qħF)²/[24m(kT)³].

It is convenient to define a characteristic field,

F_Γ = √[24m(kT)³]/(qħ),

so that, to leading exponential order,

ln(e/e₀) = (F/F_Γ)²,  ε* = 3kT(F/F_Γ)².

Here e is the emission rate in the field and e₀ its zero-field value.

The optimum has a simple time scale. The traversal time under the barrier, with speed √(2w/m), is

τ = [1/(qF)] ∫₀^(ε*) √(m/2w) dw = √(2mε*)/(qF) = ħ/(2kT).

The last step uses √ε* = qħF/(√(8m) kT). A stronger field moves the optimum deeper and lengthens the path, but leaves τ unchanged at fixed temperature.

As far as the exponent alone is concerned, the energies that contribute are spread about ε*; the energy dependence of the density of states shifts the centre somewhat toward the band edge (Section 7). Inserting √ε* in the second derivative gives

Φ''(ε*) = −4m kT/(qħF)² = −1/(2kTε*),

so in the Gaussian approximation their standard deviation is √(2kTε*).

**4. Where the trap depth ends the law**

The optimum must lie above the trap level, ε* < E_t. Solving ε* = E_t for the field gives

F_x = kT √(8mE_t)/(qħ).

For F > F_x, Φ still rises at ε = E_t, so on the interval 0 ≤ ε ≤ E_t the maximum is at the endpoint. The electron then tunnels from the trap level itself, with

Φ(E_t) = E_t/kT − (4/3)√(2m) E_t^(3/2)/(ħqF).

Multiplying exp[Φ(E_t)] by the factor exp(−E_t/kT) in e₀ removes the thermal exponent. The leading rate is then that of direct tunnelling, with ln e varying as −1/F. At F = F_x the two expressions meet at Φ = E_t/(3kT). The change is gradual in practice, because the spread √(2kTε*) reaches the trap level before ε* does.

**5. The prefactor for contact coupling**

The optimization gives an exponent and no more. A prefactor requires a statement about coupling. For a short-range trap, take the transition rate to be proportional to the density of band states at the trap site, ρ_F(E). Detailed balance with constant c then gives

e = c ∫ρ_F(E) exp[−(E + E_t)/kT] dE.

The cut at the trap level is ignored for the moment. States with E > 0, which need no tunnelling, are included.

Define θ = (ħ²q²F²/2m)^(1/3). Along x the Schrödinger equation is ψ'' = −(2m/ħ²)(E_x + qFx)ψ. In the variable t = −(E_x + qFx)/θ it becomes d²ψ/dt² = tψ, because (qF/θ)² = (2m/ħ²)θ. The solution that decays under the barrier is Ai(t), so the one-dimensional density at x = 0 is proportional to Ai²(−E_x/θ).

The two transverse directions contribute a constant density for E_⊥ ≥ 0. With E_x = E − E_⊥ and u = −E/θ = ε/θ, integration over E_⊥ gives a three-dimensional density proportional to

R(u) = ∫_u^∞ Ai²(t) dt = Ai'(u)² − u Ai(u)².

To verify the closed form, differentiate it and use Ai'' = uAi:

R' = 2Ai'Ai'' − Ai² − 2uAiAi' = −Ai².

Both forms vanish at u → ∞. Far above the band edge, where u = −v and v is large, Ai ≈ sin(χ)/(√π v^(1/4)) and Ai' ≈ −v^(1/4)cos(χ)/√π with a common phase χ. Hence R → √v/π. There the field must not alter the ordinary density ρ₀ = g√E, and this fixes the normalization:

ρ_F(E) = g π √θ R(−E/θ).

Now let s = θ/kT. Since dE = −θdu, the thermal integral is

∫ρ_F e^(−E/kT) dE = gπθ^(3/2) ∫e^(su) R(u) du.

Integrating by parts with R' = −Ai² gives ∫e^(su)R du = J(s)/s, where

J(s) = ∫e^(su) Ai²(u) du

and all u integrals run from −∞ to ∞. The boundary terms vanish for s > 0: the exponential suppresses the lower end and the decay of Ai the upper.

To find J, note that A = Ai² obeys

A' = 2AiAi',  A'' = 2Ai'² + 2uA,

A''' = 4uAiAi' + 2A + 2uA' = 4uA' + 2A.

Multiply the last line by e^(su) and integrate by parts. The left side gives −s³J. On the right, ∫e^(su)4uA'du = −4∫(1 + su)e^(su)A du = −4J − 4sJ'. Therefore

−s³J = −4J − 4sJ' + 2J,

J'/J = s²/4 − 1/(2s),

J = C s^(−1/2) exp(s³/12).

As s → 0 the integral is dominated by large negative u, where the average of Ai² is 1/(2π√v). Then J → ∫₀^∞ e^(−sv)dv/(2π√v) = 1/(2√(πs)), so C = 1/(2√π). Inserting this,

∫ρ_F e^(−E/kT) dE = gπθ^(3/2) exp(s³/12)/(2√π s^(3/2))
= g(√π/2)(kT)^(3/2) exp(s³/12).

The zero-field integral ∫₀^∞ g√E e^(−E/kT)dE is g(√π/2)(kT)^(3/2). The ratio is

e/e₀ = exp(s³/12) = exp[(F/F_Γ)²],

because s³/12 = ħ²q²F²/[24m(kT)³].

Within this model the prefactor is exactly 1, and the logarithm follows F²/T³ without a correction, as long as the cut at the trap level is negligible. The result also holds for F ≪ F_Γ, where ε* is less than kT and a tunnelling optimum has lost its meaning. There e/e₀ ≈ 1 + (F/F_Γ)².

The same result can be read from the optimum. For large u, Ai² ≈ exp(−4u^(3/2)/3)/(4π√u), and integration of this tail gives R ≈ exp(−4u^(3/2)/3)/(8πu). The exponent su − 4u^(3/2)/3 peaks at u* = s²/4 with value s³/12 and second derivative −2/s. The Gaussian integral contributes √(πs), so ∫e^(su)R du ≈ √(πs)exp(s³/12)/(2πs²), which equals J/s found above. In energy units the density at the optimum carries the factor gθ^(3/2)/(8ε*), which varies as 1/F, while the width √(2kTε*) varies as F; the field therefore cancels from the prefactor.

**6. A different weight gives a different prefactor**

Suppose instead that each energy interval below the edge is given the same weight. With z = ε/kT and f = F/F_Γ the field-induced part of the enhancement is

I = ∫₀^∞ exp(z − Kz^(3/2)) dz,  K = 2/(√27 f).

This K makes the maximum of the exponent, 4/(27K²), equal to f². Set z = w², dz = 2w dw. The exponent w² − Kw³ peaks at w* = 2/(3K) = √3 f, where its second derivative is 2 − 6Kw* = −2. For large f,

I ≈ 2w*√π exp(f²) = 2√(3π) f exp(f²).

At f = 4 direct integration gives 0.998 times this formula. The exponent is unchanged, but the prefactor is now proportional to F. The two prefactors belong to different coupling models and must not be combined.

**7. Worked example**

The parameters are rough typical values for a reverse-biased Schottky contact on n-type 4H-SiC: F = 1 MV/cm along the c axis, m = 0.33 electron masses, E_t = 0.65 eV and T = 400 K, so kT = 0.03447 eV. The neutral core is an assumption and does not identify a particular defect. The characteristic field is F_Γ = 0.6524 MV/cm. Then

ln(e/e₀) = (1/0.6524)² = 2.35,  e/e₀ = 10.5,

ε* = 3 × 0.03447 eV × 2.349 = 0.243 eV.

The electron is promoted by 0.65 − 0.243 = 0.407 eV and tunnels the rest. Since 1 MV/cm is 0.1 V/nm, the path is 0.243/0.1 = 2.43 nm. The thermal gain is 7.05 and the tunnelling cost 4.70, which leaves 2.35. The traversal time is 9.5 fs. These values belong to the maximum of the exponent. With the full density of Section 5 the thermal integral varies as β^(−3/2) exp[β³(qħF)²/(24m)], with β = 1/kT, and its logarithmic derivative with respect to β gives the mean ε = ε* − 3kT/2 = 0.191 eV. The integrand peaks at 0.178 eV, and about 7.5% of the rate comes from states above the band edge.

For the absolute rate, let σ be the capture cross-section, v the mean thermal speed and N_c the effective density of band states. In equilibrium, capture σvn by empty traps balances emission e₀ from filled ones. With n = N_c exp[(E_F − E_c)/kT], where E_F is the Fermi level and E_c the band edge, and with a filled-to-empty ratio exp[(E_F − E_c + E_t)/kT] (trap degeneracy factor taken as 1), E_F cancels:

e₀ = σvN_c exp(−E_t/kT).

For σ = 10⁻¹⁵ cm², v = 1.99×10⁷ cm/s and N_c = 2.82×10¹⁹ cm⁻³ this gives 3.6×10³ s⁻¹. The emission time is about 276 μs without field and 26 μs with it. The absolute times are no better than the rough cross-section; the ratio does not depend on it.

An independent calculation diagonalized the one-dimensional Hamiltonian with a linear potential on a lattice of spacing 0.04 nm and summed the thermal density at the trap site. The transverse motion contributes the same thermal factor with and without the field, so it cancels from the ratio. At 1 MV/cm and 400 K it gave a logarithm of 2.3494, against 2.3492 from the law. Doubling the field from 0.5 MV/cm at 400 K gave a field power of 2.0002; doubling the temperature from 400 K at 1 MV/cm gave a temperature power of −3.0004.

The field also changes the Arrhenius slope. With β = 1/kT and constant σ, v varies as T^(1/2) and N_c as T^(3/2), so

ln(e/T²) = constant − βE_t + β³(qħF)²/(24m).

The apparent activation energy at fixed field is

−d ln(e/T²)/dβ = E_t − β²(qħF)²/(8m) = E_t − ε*.

Here it is 0.41 eV instead of 0.65 eV. A strictly constant c, as in Section 5, makes σv independent of temperature, so that e₀ carries T^(3/2) instead of T²; the slope of ln(e/T²) is then lower by kT/2 and equals 0.39 eV. For constant σ, the local slope of an Arrhenius plot made in a field thus gives the thermal promotion at the optimum, E_t − ε*, and the plot is curved because ε* depends on temperature. If capture involves lattice relaxation, σ varies with energy and temperature, and the slope need not equal this promotion.

The crossing field is F_x = 1.64 MV/cm at 400 K. Cutting the integral of Section 5 at ε = E_t removes 0.09% of the rate at 1 MV/cm. At 1.5 MV/cm and 400 K, ε* = 0.547 eV is still above the trap level, but the spread is √(2 × 0.03447 × 0.547) = 0.19 eV and overlaps the cut. The logarithm falls from 5.29 to 5.04. At 1.5 MV/cm and 300 K the field is 1.22F_x: the law gives 12.5 and the cut integral 10.3, so the law overstates the cut result by a factor of about 10. A sharp cut is itself a simplification, since it omits final states below the trap level, reached by giving energy to the lattice.

**8. Comparison with a real contact**

The chosen field is 0.4 of a rough breakdown field of 2.5 MV/cm. With 10¹⁶ donors per cm³ it corresponds to a depletion width of 5.4 μm and a bias of about 268 V. One assumption open to doubt is the constant capture coefficient. A trap that relaxes its surroundings exchanges many phonons, and c then varies with the energy released. With one phonon mode of energy ħω, linear coupling and thermal occupation n, the numbers of phonons emitted and absorbed are independent Poisson variables with means S(n+1) and Sn, where S is the Huang–Rhys factor. The probability of a net release of p phonons is

c(p) ∝ exp[pħω/(2kT)] I_|p|(2S√[n(n+1)]),  p = (E_t − ε)/ħω,

with I the modified Bessel function, interpolated to non-integer p. The mean release is S(n+1) − Sn = S, so c is nearly flat at the band edge when Sħω = E_t. For a rough ħω = 0.07 eV, and with every other input held fixed, the enhancement is

Sħω = 0.42 eV: 24.6
Sħω = 0.65 eV: 8.1
Sħω = 0.84 eV: 5.0

against 10.5 from the law. In the first case kT d ln c/dε = 0.20 at the edge. If c were a pure exponential with that slope, 1/kT would become 1.20/kT in the thermal weight and the logarithm would grow by a factor 1.20³ = 1.73, to about 4.1. The computed logarithm is 3.2; the curvature of ln c accounts for the difference. In the matched case the slope is only 0.016, and curvature lowers the result to 8.1. Over this range of relaxation energies the interpolated enhancement thus departs from the law by up to a factor of about two either way. For weaker relaxation the departure grows steeply: at Sħω = 0.28 eV the interpolated enhancement is about ten times the law. The interpolation itself matters: if p is restricted to whole numbers, as for a single undamped mode, the three values become 34, 10 and 6.1 for ħω = 0.070 eV. They then depend strongly on how E_t/ħω falls between integers: at the same relaxation energies the first value is 58 for ħω = 0.072 eV and 16 for 0.074 eV, while the interpolated values hardly change.

The charge of the core matters even more. For a core left with a single positive charge the potential −q²/(4πεr) − qFr, with ε here the permittivity, has its maximum at r₀ = √[q/(4πεF)], and the barrier falls by 2qFr₀. This is 0.244 eV for a relative permittivity of 9.7, or 7.1 kT, which exceeds the whole logarithm found here. The triangular law should not be applied to such a trap.

The remaining effects estimated here are smaller:

- A two-band dispersion, κ² = (2m/ħ²)w(1 − w/E_g) with gap E_g = 3.2 eV, raises the maximum of the exponent Φ from 2.35 to 2.47, but the prefactor is then no longer 1. With this dispersion in all three directions and the same contact coupling, the full logarithm is 2.33.
- The decay constant at the trap, qF/(2kT) = 1.45 nm⁻¹, is nearly half of π/c = 3.1 nm⁻¹ for the period c ≈ 1.0 nm of 4H-SiC, so a parabolic band along c is an approximation. A model cosine band of the same mass and period gives 2.44 at 400 K, and 6.4 against 5.6 at 300 K; the real band shape is needed for better numbers.
- The law varies as 1/m. For a field along the basal-plane axes of a single valley, the masses 0.58 and 0.31 would give 1.34 and 2.50. The crystal has three equivalent valleys rotated by 60°, so a basal field meets different masses in them: 1/m = cos²φ/0.58 + sin²φ/0.31, with φ the angle from the 0.58 axis of each valley. With equal coupling to the three, the mean enhancement is about 7.4 for any basal direction, against 10.5 along the c axis.
- The field changes by 0.05% along the tunnel path. For a trap 100 nm from the metal the image-force field is 0.004% of F.
- Filling of final states from the metal, estimated from a 1.4 eV barrier with image lowering and the same tunnelling enhancement, is about 10⁻¹⁵.

**9. Use in a device model**

The characteristic field can be scaled from the example:

F_Γ = 0.652 MV/cm × (m/0.33)^(1/2) × (T/400 K)^(3/2),

with m in electron masses. At each position, evaluate F_x at the local temperature and compare it with the local field F. For a trap with a neutral core, multiply the zero-field emission rate by exp[(F/F_Γ)²] where F is well below F_x, provided the capture coefficient is nearly constant over all energies that contribute, from the band edge down to ε* below it and over the spread about ε*. A coefficient that is flat only at the band edge does not suffice. Near F_x, integrate the density of Section 5 up to ε = E_t; above it, the leading exponent is that of direct tunnelling. If the relaxation energy and the phonon energy are known, include c(p) in the numerator and in the zero-field denominator, and drop the cut, since c(p) also describes final states below the trap level. This correction can be large at high field: at 1 MV/cm and 300 K, where F = 0.82F_x, a relaxation energy of 0.84 eV lowers the logarithm from 5.6 to 3.6.

In a depletion layer F falls with distance from the metal, so identical traps at different positions emit at different rates. Their summed transient is not a single exponential, and one emission time should be assigned to each position. The numerical output lists the logarithms at three fields and three temperatures.

Table of computed values

```
INPUTS (rough typical values)
trap depth 0.65 eV; temperature 400 K
field at trap 1.00 MV/cm; mass along c 0.33 m_e
basal masses 0.58, 0.31 m_e; valleys 3
relative permittivity 9.7; gap 3.2 eV
donors 1.0e+16 cm^-3; cross-section 1.0e-15 cm^2
metal barrier 1.4 eV; phonon energy 0.07 eV
trap distance from metal 100 nm
RESULTS
kT = 0.03447 eV
characteristic field F_G = 0.6524 MV/cm
ln enhancement, law = 2.3492
enhancement, law = 10.478
optimum energy below band edge = 0.2429 eV
thermal promotion from trap = 0.4071 eV
thermal gain eps*/kT = 7.0477
tunnelling exponent at optimum = 4.6985
tunnel length = 2.429 nm
traversal time = 9.548 fs
phonon period = 59.1 fs
crossing field F_x = 1.636 MV/cm
band density of states N_c = 2.823e+19 cm^-3
mean thermal speed = 1.990e+07 cm/s
zero-field emission rate = 3.630e+03 1/s
emission time, zero field = 275.51 us
emission time, with field (law) = 26.30 us
CHECKS
ln enhancement, numerical maximum = 2.3492
ln enhancement, diagonalization = 2.3494
powers from diagonalization: F 2.0002, T -3.0004
flat-weight integral/saddle formula, F=4F_G: 0.99821
TABLE F(MV/cm) T(K) eps*(eV) ln(law) ln(cut at trap) F/F_x
0.5 300 0.108 1.392 1.392 0.408
0.5 400 0.061 0.587 0.587 0.306
0.5 500 0.039 0.301 0.301 0.245
1.0 300 0.432 5.569 5.517 0.815
1.0 400 0.243 2.349 2.348 0.611
1.0 500 0.155 1.203 1.203 0.489
1.5 300 0.972 12.529 10.265 1.223
1.5 400 0.547 5.286 5.044 0.917
1.5 500 0.350 2.706 2.679 0.734
NEGLECTED EFFECTS
field/rough breakdown field (2.5 MV/cm) = 0.40
part of rate lost by cut at trap level = 8.95e-04
charged core: barrier lowering 0.244 eV, ln gain 7.07
depletion width 5.36 um, bias 268 V
field change along tunnel path = 4.5e-04 of F
image-force field at trap = 3.7e-05 of F
ln law, field along basal axes = 1.337, 2.501
ln enhancement, two-band dispersion = 2.4699
log10 final-state filling from metal = -15.1
multiphonon S=6.00, relaxation 0.42 eV: kT dln(c)/deps 0.199, enhancement 24.55
multiphonon S=9.29, relaxation 0.65 eV: kT dln(c)/deps 0.016, enhancement 8.05
multiphonon S=12.00, relaxation 0.84 eV: kT dln(c)/deps -0.079, enhancement 5.02
```
